## Form of the answer from dimensions and symmetry

A small ferromagnetic sphere has magnetization $M_s\mathbf m$, uniform over its volume, with $|\mathbf m|=1$. A steady field $-B_0\hat{\mathbf z}$, with $B_0>0$, turns it from a polar angle $\theta_0$ near $+z$ to an angle $\theta_1$ near $-z$. The time $T$ can depend on $B_0$, the gyromagnetic ratio $\gamma$, a dimensionless damping constant $\alpha$, the two angles, and the sphere's own field, whose scale is $\mu_0M_s$.

Symmetry removes the last quantity. In a uniformly magnetized isotropic sphere $\mathbf m$ is the one distinguished direction, so the volume average of the self-field lies along $\mathbf m$ and exerts no torque. The product $\gamma B_0$ is then the one rate available, and

$$T=\frac{f(\alpha,\theta_0,\theta_1)}{\gamma B_0}.$$

Symmetry also restricts $f$. Suppose the velocity $\dot{\mathbf m}$ is perpendicular to $\mathbf m$ and is fixed linearly by the torque vector $\mathbf u=\mathbf m\times\mathbf B$. With no other direction in the problem, it must be a combination of $\mathbf u$ and $\mathbf m\times\mathbf u$:

$$\dot{\mathbf m}=-\gamma\left[p(\alpha)\,\mathbf m\times\mathbf B+q(\alpha)\,\mathbf m\times(\mathbf m\times\mathbf B)\right].$$

The first term is precession about the field. The second changes the angle to the field, so $T$ is proportional to $1/q(\alpha)$. What remains is to find $p$ and $q$, and this is the content of the equivalence between the two equations of motion.

## The two equations

Here $\mathbf B=\mu_0\mathbf H_{\rm eff}$ is the effective field in tesla, and $\gamma>0$. The minus sign in front of the precession term is the convention for a magnetic moment antiparallel to its angular momentum, as for electron spin. The Gilbert equation is

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m},\tag{1}$$

and the Landau-Lifshitz equation is

$$\dot{\mathbf m}=-\gamma_L\left[\mathbf m\times\mathbf B+\alpha\,\mathbf m\times(\mathbf m\times\mathbf B)\right].\tag{2}$$

**Claim.** For $|\mathbf m|=1$ and the same $\alpha$, (1) and (2) are the same equation if

$$\gamma_L=\frac{\gamma}{1+\alpha^2},\tag{3}$$

and they differ for any other $\gamma_L$ wherever $\mathbf m\times\mathbf B\neq0$. The field may depend on $\mathbf m$ and on time.

Both equations conserve the length of $\mathbf m$. Every term on their right-hand sides has the form $\mathbf m\times(\dots)$, which is perpendicular to $\mathbf m$. Hence $\mathbf m\cdot\dot{\mathbf m}=0$ and $d|\mathbf m|^2/dt=2\,\mathbf m\cdot\dot{\mathbf m}=0$.

### From Gilbert to Landau-Lifshitz

Take the cross product of $\mathbf m$ with (1):

$$\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf B)+\alpha\,\mathbf m\times(\mathbf m\times\dot{\mathbf m}).$$

The last double product follows from $\mathbf a\times(\mathbf b\times\mathbf c)=\mathbf b(\mathbf a\cdot\mathbf c)-\mathbf c(\mathbf a\cdot\mathbf b)$:

$$\mathbf m\times(\mathbf m\times\dot{\mathbf m})=\mathbf m(\mathbf m\cdot\dot{\mathbf m})-\dot{\mathbf m}(\mathbf m\cdot\mathbf m)=-\dot{\mathbf m},$$

because $\mathbf m\cdot\dot{\mathbf m}=0$ and $\mathbf m\cdot\mathbf m=1$. Therefore

$$\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf B)-\alpha\dot{\mathbf m}.$$

Insert this in the damping term of (1):

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B-\alpha\gamma\,\mathbf m\times(\mathbf m\times\mathbf B)-\alpha^2\dot{\mathbf m}.$$

Moving the last term to the left gives

$$(1+\alpha^2)\,\dot{\mathbf m}=-\gamma\left[\mathbf m\times\mathbf B+\alpha\,\mathbf m\times(\mathbf m\times\mathbf B)\right],$$

which is (2) with (3). The functions left open by symmetry are $p=1/(1+\alpha^2)$ and $q=\alpha/(1+\alpha^2)$.

### From Landau-Lifshitz to Gilbert

Write (2) as $\dot{\mathbf m}=-\gamma_L(\mathbf u+\alpha\,\mathbf m\times\mathbf u)$ with $\mathbf u=\mathbf m\times\mathbf B$. Since $\mathbf m\cdot\mathbf u=0$, the same identity gives $\mathbf m\times(\mathbf m\times\mathbf u)=-\mathbf u$, and so

$$\mathbf m\times\dot{\mathbf m}=-\gamma_L(\mathbf m\times\mathbf u-\alpha\mathbf u).$$

Subtract $\alpha$ times this from $\dot{\mathbf m}$:

$$\dot{\mathbf m}-\alpha\,\mathbf m\times\dot{\mathbf m}=-\gamma_L\left(\mathbf u+\alpha\,\mathbf m\times\mathbf u-\alpha\,\mathbf m\times\mathbf u+\alpha^2\mathbf u\right)=-\gamma_L(1+\alpha^2)\,\mathbf u.$$

The Gilbert equation requires the right-hand side to be $-\gamma\mathbf u$. For $\mathbf u\neq0$ this holds if and only if $\gamma_L(1+\alpha^2)=\gamma$, which proves the claim in both directions. Nothing was assumed about how $\mathbf B$ varies, because the algebra uses its value at one instant.

## Rescaling in a program

An explicit solver needs $\dot{\mathbf m}$ as a function of $\mathbf m$ and $t$, so (2) is the convenient form. If the material is specified by Gilbert's $\gamma$ and $\alpha$, the solver must receive $\gamma/(1+\alpha^2)$. If the damping term is written as $-\lambda\,\mathbf m\times(\mathbf m\times\mathbf B)$, with $\gamma_L$ multiplying the precession term, comparison with (2) gives $\lambda=\alpha\gamma_L$, and the inverse conversion is

$$\alpha=\frac{\lambda}{\gamma_L},\qquad \gamma=\gamma_L(1+\alpha^2)=\gamma_L+\frac{\lambda^2}{\gamma_L}.$$

If the code uses $\mathbf H$ in A/m, each $\gamma\mathbf B$ becomes $\gamma\mu_0\mathbf H$.

**Rescaling time instead.** Let $\mathbf m_L(s)$ solve (2) with the unreduced value $\gamma_L=\gamma$, in a field that depends on $\mathbf m$ but not explicitly on time. Define $\mathbf m_G(t)=\mathbf m_L(s)$ with $s=t/(1+\alpha^2)$. By the chain rule

$$\frac{d\mathbf m_G}{dt}=\frac{1}{1+\alpha^2}\frac{d\mathbf m_L}{ds}=-\frac{\gamma}{1+\alpha^2}\left[\mathbf m_G\times\mathbf B+\alpha\,\mathbf m_G\times(\mathbf m_G\times\mathbf B)\right],$$

so $\mathbf m_G$ obeys the Gilbert equation. If the field is driven, this construction evaluates it at time $s$ instead of $t$, and the shortcut fails. As an example, take $\alpha=0.5$, the field $\mathbf B=(0.05\cos2\pi ft,\ 0.03,\ -0.10)$ T with $f=5$ GHz, and a start at $60^\circ$ from $+z$ in the $xz$ plane. Over 0.5 ns the unit vectors separate by up to 0.68 when time is rescaled. When $\gamma$ is rescaled they agree to about $2\times10^{-11}$, the level of the integration error.

**Length errors.** The equivalence uses $|\mathbf m|=1$. For another length the double product is $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-|\mathbf m|^2\dot{\mathbf m}$, and the factor in the Gilbert equation becomes $1+\alpha^2|\mathbf m|^2$. The numerical length does drift. One Euler step of size $h$ gives $|\mathbf m+h\dot{\mathbf m}|^2=1+h^2|\dot{\mathbf m}|^2$, since the cross term vanishes. The vector should be renormalized, or the integration error kept small.

## Reversal of the sphere

### The self-field

The symmetry argument fixed the direction of the average self-field. The full magnetostatic solution shows that this field is uniform, so it does not disturb the uniform magnetization. Let $\mathbf H_d=-\nabla\psi$, let $R$ be the radius and $\vartheta$ the angle from $\mathbf M=M_s\mathbf m$. Try

$$\psi_{\rm in}=\frac{M_s}{3}\,r\cos\vartheta,\qquad \psi_{\rm out}=\frac{M_sR^3}{3r^2}\cos\vartheta.$$

Both satisfy Laplace's equation, the second vanishes at infinity, and they agree at $r=R$. The radial fields at the surface are

$$H_{r,\rm in}=-\frac{M_s}{3}\cos\vartheta,\qquad H_{r,\rm out}=+\frac{2M_s}{3}\cos\vartheta.$$

Their difference, outside minus inside, is $M_s\cos\vartheta$. This equals the surface magnetic charge $\mathbf M\cdot\hat{\mathbf n}$, as the continuity of the normal component of the true magnetic field demands. All conditions are met, so $\mu_0\mathbf H_d=-\mu_0M_s\mathbf m/3$ throughout the interior. The effective field is

$$\mathbf B=-B_0\hat{\mathbf z}-\tfrac13\mu_0M_s\mathbf m,\qquad \mathbf m\times\mathbf B=-B_0\,\mathbf m\times\hat{\mathbf z}.$$

The model leaves out crystal anisotropy, eddy currents, thermal noise and non-uniform magnetization.

### Angular rates

Use $\mathbf m=(\sin\theta\cos\phi,\ \sin\theta\sin\phi,\ \cos\theta)$. Since $\mathbf m\times\hat{\mathbf z}=(m_y,-m_x,0)$, the precession term has no $z$ component. The double product is

$$\mathbf m\times(\mathbf m\times\mathbf B)=-B_0\left[\mathbf m(\mathbf m\cdot\hat{\mathbf z})-\hat{\mathbf z}\right]=B_0(\hat{\mathbf z}-\mathbf m\cos\theta),$$

with $z$ component $B_0(1-\cos^2\theta)=B_0\sin^2\theta$. Equation (2) then gives $\dot m_z=-\alpha\gamma_LB_0\sin^2\theta$. Because $\dot m_z=-\sin\theta\,\dot\theta$,

$$\dot\theta=\alpha\gamma_LB_0\sin\theta=\frac{\alpha}{1+\alpha^2}\,\gamma B_0\sin\theta.\tag{4}$$

For the azimuth use $m_x\dot m_y-m_y\dot m_x=\sin^2\theta\,\dot\phi$. The horizontal part of the damping term is parallel to $(m_x,m_y)$ and contributes nothing. The precession term contributes $\dot m_x=\gamma_LB_0m_y$ and $\dot m_y=-\gamma_LB_0m_x$, so that

$$\dot\phi=-\gamma_LB_0=-\frac{\gamma B_0}{1+\alpha^2}.\tag{5}$$

### Reversal time

The derivative of $\ln\tan(\theta/2)$ is

$$\frac{1}{\tan(\theta/2)}\cdot\frac{1}{2\cos^2(\theta/2)}=\frac{1}{2\sin(\theta/2)\cos(\theta/2)}=\frac1{\sin\theta}.$$

Dividing (4) by $\sin\theta$ and integrating from time zero gives

$$\tan\frac{\theta(t)}2=\tan\frac{\theta_0}2\,\exp\!\left(\frac{\alpha\gamma B_0t}{1+\alpha^2}\right).\tag{6}$$

Setting $\theta(T)=\theta_1$ and using $(1+\alpha^2)/\alpha=\alpha+1/\alpha$,

$$T=\left(\alpha+\frac1\alpha\right)\frac{L}{\gamma B_0},\qquad L=\ln\frac{\tan(\theta_1/2)}{\tan(\theta_0/2)}.\tag{7}$$

This has the form required by dimensions. The damping and the angles sit in separate factors.

The minimum follows without calculus from

$$\alpha+\frac1\alpha-2=\frac{\alpha^2-2\alpha+1}{\alpha}=\frac{(1-\alpha)^2}{\alpha}\ge0,$$

with equality for $\alpha>0$ at $\alpha=1$ alone. At fixed $\gamma$, $B_0$, $\theta_0$ and $\theta_1$, the shortest time is therefore

$$T_{\min}=\frac{2L}{\gamma B_0}.$$

Equation (7) also gives $T(\alpha)=T(1/\alpha)$. The minimum is shallow: at $\alpha=2$ or $\alpha=1/2$ the time is $2.5/2=1.25$ times the shortest.

The number of turns about the field is $|\dot\phi|T/2\pi$. The factors $1+\alpha^2$ cancel, leaving $L/(2\pi\alpha)$.

### Why an intermediate damping is best

The velocity has a polar component $\dot\theta$ and an azimuthal component $\sin\theta\,\dot\phi$. From (4) and (5) the speed is

$$|\dot{\mathbf m}|=\gamma B_0\sin\theta\,\frac{\sqrt{\alpha^2+1}}{1+\alpha^2}=\frac{\gamma B_0\sin\theta}{\sqrt{1+\alpha^2}}.$$

Put $\alpha=\tan\chi$. The ratio of the polar to the azimuthal component is $\alpha$ in magnitude, so $\chi$ is the angle between the path and a circle of latitude. The speed is $\gamma B_0\sin\theta\cos\chi$, and its useful part is

$$\dot\theta=\gamma B_0\sin\theta\,\sin\chi\cos\chi=\tfrac12\gamma B_0\sin\theta\,\sin2\chi.$$

More damping aims the path more directly at the new direction but slows the motion along it. The product is largest at $\chi=45^\circ$, which is $\alpha=1$.

The energy gives the same picture. Write (1) as $\dot{\mathbf m}=\mathbf m\times\mathbf w$ with $\mathbf w=-\gamma\mathbf B+\alpha\dot{\mathbf m}$. Then $\mathbf w\cdot\dot{\mathbf m}=0$, which reads

$$\mathbf B\cdot\dot{\mathbf m}=\frac{\alpha}{\gamma}|\dot{\mathbf m}|^2.$$

The self-energy of the sphere is constant, so the left side is the rate of energy loss per unit magnetic moment. Inserting the speed gives

$$\frac{\alpha}{\gamma}|\dot{\mathbf m}|^2=\frac{\alpha}{1+\alpha^2}\,\gamma B_0^2\sin^2\theta.$$

For $\alpha\ll1$ the loss is slow because friction is weak. For $\alpha\gg1$ it is slow because friction has nearly stopped the motion.

## Worked example

Take the free-electron value $\gamma=176.086$ rad/(ns T), with model parameters $B_0=0.10$ T, $\mu_0M_s=1.0$ T, $\theta_0=1^\circ$ and $\theta_1=179^\circ$. The time unit is

$$\frac1{\gamma B_0}=\frac{1}{176.086\times0.10}\ \text{ns}=0.05679\ \text{ns}.$$

Here $\tan(\theta_1/2)=\cot(\theta_0/2)$, so $L=2\ln\cot(0.5^\circ)=9.4827$. The shortest time is

$$T_{\min}=2\times9.4827\times0.05679\ \text{ns}=1.077\ \text{ns}.$$

| $\alpha$ | $T$ (ns) | turns |
|---|---|---|
| 0.01 | 53.86 | 150.9 |
| 0.1 | 5.439 | 15.09 |
| 0.5 | 1.346 | 3.02 |
| 1 | 1.077 | 1.51 |
| 2 | 1.346 | 0.75 |
| 10 | 5.439 | 0.15 |

These times come from direct integration of the Gilbert equation with the self-field included, and they agree with (7) to the digits shown. A numerical search over $\alpha$ that does not use (7) places the minimum at 1.000.

At $\alpha=1$ the angle is $10.67^\circ$ after a quarter of the reversal time, $90^\circ$ after half, and $169.33^\circ$ after three quarters. Much of the time is spent near the poles, where the torque is proportional to a small $\sin\theta$.

## Conditions on the optimum

**What is held fixed.** The minimum belongs to Gilbert's $\alpha$ at fixed $\gamma$. If $\gamma_L$ is held fixed in (2) while $\alpha$ varies, the first form of (4) gives

$$T=\frac{L}{\alpha\gamma_LB_0},$$

which falls steadily with $\alpha$. With $\gamma_L=176.086$ rad/(ns T) the times for $\alpha=0.5$, 1, 2 and 4 are 1.077, 0.539, 0.269 and 0.135 ns. This does not contradict the equivalence: by (3), fixed $\gamma_L$ means that $\gamma=\gamma_L(1+\alpha^2)$ grows along the scan. A damping scan in a Landau-Lifshitz code finds the minimum at $\alpha=1$ if $\gamma_L$ is recomputed for each $\alpha$.

**The starting angle.** For small $\theta_0$ and $\theta_1=\pi-\theta_0$, $L\approx2\ln(2/\theta_0)$ with $\theta_0$ in radians. The time diverges as $\theta_0\to0$, and a moment at $\theta_0=0$ feels no torque and never reverses in this model. The comparison between dampings also assumes that $\theta_0$ does not itself depend on $\alpha$.

**Axial anisotropy.** Isotropy is sufficient but not necessary. Add an anisotropy field $B_km_z\hat{\mathbf z}$ with $0<B_k<B_0$. The field along $z$ changes from $-B_0$ to $-(B_0-B_k\cos\theta)$, and (4) becomes

$$\dot\theta=\frac{\alpha\gamma}{1+\alpha^2}(B_0-B_k\cos\theta)\sin\theta.$$

The bracket stays positive, so reversal completes, and $\alpha+1/\alpha$ is still a separate factor of $T$. With $B_k=0.05$ T the times at $\alpha=0.1$ and $\alpha=1$ are 6.832 and 1.353 ns. Their ratio of 5.05 equals $(0.1+10)/2$. If $B_k>B_0$, the bracket is negative near $\theta=0$, and a moment starting there returns to $+z$.

**Broken axial symmetry.** Consider a thin film with normal $\hat{\mathbf x}$, magnetized in its plane. Its self-field is $-\mu_0M_sm_x\hat{\mathbf x}$, which does exert a torque. Near $\mathbf m=\hat{\mathbf z}$, to first order in $m_x$ and $m_y$ and without damping, $\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B$ gives

$$\dot m_x=\gamma B_0m_y,\qquad \dot m_y=\gamma(\mu_0M_s-B_0)m_x.$$

Differentiating the first and inserting the second,

$$\ddot m_x=\gamma^2B_0(\mu_0M_s-B_0)\,m_x.$$

For $\mu_0M_s>B_0$ the tilt grows exponentially with no damping at all, whereas in the sphere the growth rate $\alpha\gamma B_0/(1+\alpha^2)$ vanishes with $\alpha$. Starting from a $1^\circ$ tilt in the film plane, the film reaches $90^\circ$ in 0.110 ns at $\alpha=0.1$ and in 0.295 ns at $\alpha=1$. The sphere needs 2.720 and 0.539 ns. The order of the two dampings is reversed, so the value $\alpha=1$ should not be carried over to the film. These are times to the equator; the film's later ringing and settling are not included.

## What the check program prints

The program is published apart. Its output:

```
INPUTS
gamma = 176.086 rad/(ns T)
B0 = 0.10 T, mu0 Ms = 1.0 T
start angle = 1.0 deg, end angle = 179.0 deg
EQUIVALENCE: largest distance between unit-vector paths
alpha = 0.5, 1+alpha^2 = 1.25, duration = 0.5 ns
drive frequency = 5.0 GHz
driven field, gamma rescaled: 2.3e-11
driven field, gamma not rescaled: 0.684
steady field, time rescaled: 2.4e-11
driven field, time rescaled: 0.682
SPHERE
self-field / (mu0 Ms) along m, by quadrature = -0.333333
L = 9.4827
1/(gamma B0) = 0.05679 ns
alpha | T integrated (ns) | T formula (ns) | turns
 0.01 |   53.8580 |   53.8580 |  150.922
 0.10 |    5.4391 |    5.4391 |   15.092
 0.50 |    1.3463 |    1.3463 |    3.018
 1.00 |    1.0771 |    1.0771 |    1.509
 2.00 |    1.3463 |    1.3463 |    0.755
10.00 |    5.4391 |    5.4391 |    0.151
best alpha from numerical search = 1.000
shortest time = 1.0771 ns = 1077.1 ps
alpha = 1, angle at 0.25 T = 10.67 deg
alpha = 1, angle at 0.50 T = 90.00 deg
alpha = 1, angle at 0.75 T = 169.33 deg
LANDAU-LIFSHITZ WITH gamma_L FIXED AT gamma
alpha = 0.5: T = 1.0771 ns
alpha = 1.0: T = 0.5385 ns
alpha = 2.0: T = 0.2693 ns
alpha = 4.0: T = 0.1346 ns
SCOPE
axial anisotropy field = 0.05 T
axial case, T(alpha=0.1) = 6.8321 ns
axial case, T(alpha=1) = 1.3529 ns
axial case, ratio of these times = 5.0500
time to 90 deg, alpha = 0.1: sphere 2.7196 ns, film 0.1102 ns
time to 90 deg, alpha = 1.0: sphere 0.5385 ns, film 0.2953 ns
all assertions hold
```
